**Rashba coefficient from two Shubnikov-de Haas frequencies**

For frequencies $f_1>f_2$, the spin-subband densities are $n_i=ef_i/h$, the Fermi wavevectors are $k_i=\sqrt{4\pi n_i}$, and $|\alpha|=\hbar^2(k_1-k_2)/2m$, with $m$ the mean of the two spin subbands' cyclotron masses at the Fermi level. The program asserts these relations against numerical eigenvalues of the Rashba Hamiltonian, counts of filled Landau levels and successive level crossings. It also compares the closed-form Landau levels with a diagonalization in an oscillator basis. For 43.0 T, 40.0 T and $0.050\,m_0$ the output gives $\alpha=9.78$ meV nm. A simulated trace analysed between 0.3 and 1.0 T returns 9.60 meV nm, and 9.78 meV nm when the combined orbital and Zeeman term $\delta$ is set to zero. Further assertions cover the beat nodes, a two-band dispersion, linear Dresselhaus coupling, the damping factors and the propagation of frequency errors. In the program's two-band dispersion, which leaves out the confinement energy, using the mass at the subband bottom in place of the Fermi-level mass would raise $\alpha$ by 27 %. This figure does not apply to the bulk band-edge mass of a confined well.

## Numerical check

```python
# Result under test: two Shubnikov-de Haas frequencies f1 > f2 (tesla) of a
# parabolic 2D band with Rashba coupling alpha give
#   n_i = e f_i / h,  k_i = sqrt(4 pi n_i),  alpha = hbar^2 (k1 - k2) / (2 m)
# n_i: density of one spin subband, k_i: its Fermi wavevector, m: mean cyclotron mass.
# delta = (1 - g m / 2 m0) / 2 measures the orbital plus Zeeman term that shifts
# the beats at higher field. Working units: nm, meV, T; masses in units of m0.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

H2 = sc.hbar**2 / sc.m_e / sc.e * 1e3 * 1e18       # hbar^2/m0, meV nm^2
FLUX = sc.h / sc.e * 1e18                          # h/e, T nm^2
MUB = sc.physical_constants["Bohr magneton in eV/T"][0] * 1e3   # meV/T
KB = sc.k / sc.e * 1e3                             # meV/K

# ---- inputs of the example
f1, f2, mass = 43.0, 40.0, 0.050
g_factor, gap, well, gamma = -4.0, 800.0, 10.0, 27.0
mu_q, temp, f_err = 4.0, 1.6, 0.05                 # m^2/Vs, K, T


def alpha_from_freq(fa, fb, m=mass):
    ka, kb = np.sqrt(4*np.pi*fa/FLUX), np.sqrt(4*np.pi*fb/FLUX)
    return H2*(ka - kb)/(2*m)


n1, n2 = f1/FLUX, f2/FLUX
k1, k2 = np.sqrt(4*np.pi*n1), np.sqrt(4*np.pi*n2)
alpha = alpha_from_freq(f1, f2)
e_fermi = H2*k1*k2/(2*mass)
k_mean = (k1 + k2)/2
k_alpha = mass*alpha/H2
df = f1 - f2
delta = 0.5*(1 - g_factor*mass/2)

# ---- Fermi radii from numerical eigenvalues of the 2x2 Hamiltonian
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)


def band(k, branch, angle=0.7):
    kx, ky = k*np.cos(angle), k*np.sin(angle)
    ham = H2*k*k/(2*mass)*np.eye(2) + alpha*(sx*ky - sy*kx)
    return np.linalg.eigvalsh(ham)[branch]


r_out = brentq(lambda k: band(k, 0) - e_fermi, 0.1, 1.0, xtol=1e-13)
r_in = brentq(lambda k: band(k, 1) - e_fermi, 0.1, 1.0, xtol=1e-13)
assert abs(r_out/k1 - 1) < 1e-8 and abs(r_in/k2 - 1) < 1e-8
# below the band crossing the sum of the radii replaces the difference
e_low = -0.5*H2*k_alpha**2/(2*mass)
low = [brentq(lambda k: band(k, 0) - e_low, a, b, xtol=1e-14)
       for a, b in ((1e-9, k_alpha), (k_alpha, 3*k_alpha))]
assert abs(sum(low)/(2*k_alpha) - 1) < 1e-6
assert abs((low[1] - low[0])/(2*k_alpha) - 1) > 0.1
n_cross = k_alpha**2/np.pi


# ---- Landau levels: closed form against oscillator-basis diagonalization
def hw(B):
    return sc.hbar*B/(mass*sc.m_e)*1e3             # cyclotron energy, meV


def level(n, s, B, d):
    inv_l2 = 2*np.pi*B/FLUX
    return n*hw(B) + s*np.sqrt(2*n*alpha**2*inv_l2 + (d*hw(B))**2)


nb, b_test = 120, 1.0
low_op = np.diag(np.sqrt(np.arange(1, nb)), 1).astype(complex)
px = (low_op + low_op.conj().T)/np.sqrt(2)
py = 1j*(low_op - low_op.conj().T)/np.sqrt(2)
ham = (np.kron(np.eye(2), np.diag(hw(b_test)*(np.arange(nb) + 0.5)))
       + alpha*np.sqrt(2*np.pi*b_test/FLUX)*(np.kron(sx, py) - np.kron(sy, px))
       + 0.5*g_factor*MUB*b_test*np.kron(sz, np.eye(nb)))
numeric = np.linalg.eigvalsh(ham)[:120]
idx = np.arange(0, nb)
closed = np.sort(np.r_[level(idx, 1, b_test, delta),
                       level(idx[1:], -1, b_test, delta)])[:120]
assert np.max(np.abs(numeric - closed)) < 1e-6

# ---- subband densities by counting filled Landau levels at a very low field
b_low, many = 0.02, np.arange(1, 6000)
count_out = np.sum(level(many, -1, b_low, delta) < e_fermi)*b_low/FLUX
count_in = np.sum(level(many, 1, b_low, delta) < e_fermi)*b_low/FLUX
assert abs(count_out/n1 - 1) < 1e-3 and abs(count_in/n2 - 1) < 1e-3

# ---- frequencies from successive level crossings of the Fermi energy
for s, f in ((-1, f1), (1, f2)):
    inv = [1/brentq(lambda B: level(n, s, B, 0.0) - e_fermi, 0.01, 5,
                    xtol=1e-14) for n in (100, 101)]
    assert abs(1/(inv[1] - inv[0])/f - 1) < 1e-6


# ---- index difference S(B) and the apparent frequency difference
def index_gap(B):
    r = [brentq(lambda n: level(n, s, B, delta) - e_fermi, 3, 9000, xtol=1e-11)
         for s in (-1, 1)]
    return r[0] - r[1]


def df_apparent(B):
    return df/np.sqrt(1 + (2*delta*B/df)**2)


for B in (0.5, 1.0, 2.0):
    assert abs(index_gap(B) - np.hypot(df/B, 2*delta)) < 1e-6
    h = 1e-3
    slope = (index_gap(1/(1/B + h)) - index_gap(1/(1/B - h)))/(2*h)
    assert abs(slope/df_apparent(B) - 1) < 1e-4

# ---- simulated density-of-states trace against 1/B
f_mid = (f1 + f2)/2
inv_b = np.arange(0.8, 3.4, 1/(24*f_mid))
width = hw(1.0)/(2*mu_q)                           # Lorentzian half width, meV


def trace(d):
    B = 1/inv_b[:, None]
    total = np.zeros(len(inv_b))
    for s, start in ((1, 0), (-1, 1)):
        gap_e = level(np.arange(start, 600)[None, :], s, B, d) - e_fermi
        total += np.sum(width/np.pi/(gap_e**2 + width**2), axis=1)
    return 0.5*hw(1/inv_b)*total - 1


def two_peaks(signal, b_min=0.3, b_max=1.0):
    sel = (inv_b >= 1/b_max) & (inv_b <= 1/b_min)
    u, y = inv_b[sel], signal[sel] - signal[sel].mean()
    y = y*np.hanning(len(y))
    freq = np.arange(37.0, 46.0, 0.004)
    amp = np.abs(np.exp(-2j*np.pi*np.outer(freq, u)) @ y)
    top = np.where((amp[1:-1] > amp[:-2]) & (amp[1:-1] > amp[2:]))[0] + 1
    best = top[np.argsort(amp[top])[-2:]]
    return max(freq[best]), min(freq[best])


real_trace = trace(delta)
fa, fb = two_peaks(real_trace)
ga, gb = two_peaks(trace(0.0))
alpha_trace, alpha_trace0 = alpha_from_freq(fa, fb), alpha_from_freq(ga, gb)
assert abs(alpha_trace0/alpha - 1) < 0.005
assert 0.95 < alpha_trace/alpha < 0.997

# ---- beat nodes of the trace by demodulation at the mean frequency
envelope = np.abs(np.convolve(real_trace*np.exp(-2j*np.pi*f_mid*inv_b),
                              np.hanning(97), "same"))
nodes = []
for s_node in (3.5, 4.5):
    b_formula = df/np.sqrt(s_node**2 - 4*delta**2)
    near = np.abs(inv_b - 1/b_formula) < 0.12
    b_found = 1/inv_b[near][np.argmin(envelope[near])]
    assert abs(b_found/b_formula - 1) < 0.01
    nodes.append((s_node, df/s_node, b_formula, b_found))

# ---- density forms of alpha
n_tot, dn = n1 + n2, n1 - n2
alpha_dens = H2/mass*dn*np.sqrt(np.pi/(n_tot + np.sqrt(n_tot**2 - dn**2)))
alpha_small = H2/mass*dn*np.sqrt(np.pi/(2*n_tot))
alpha_first = H2/mass*dn*np.sqrt(np.pi/(2*(n_tot - dn)))
assert abs(alpha_dens/alpha - 1) < 1e-10
assert abs((1 - alpha_small/alpha)/(dn**2/(8*n_tot**2)) - 1) < 0.01
assert abs((alpha_first/alpha - 1)/(dn/(2*n_tot)) - 1) < 0.05

# ---- nonparabolic two-band dispersion with the same Fermi-level mass;
# confinement energy is left out, so m_edge is the mass at the subband bottom
m_edge = brentq(lambda m: m*np.sqrt(1 + 2*H2*k_mean**2/(m*gap)) - mass,
                0.01, mass)


def eps(k):
    return gap/2*(np.sqrt(1 + 2*H2*k*k/(m_edge*gap)) - 1)


q1 = brentq(lambda k: eps(k) - alpha*k - eps(k_mean), k_mean, k_mean + 0.05)
q2 = brentq(lambda k: eps(k) + alpha*k - eps(k_mean), k_mean - 0.05, k_mean)
err_fermi_mass = H2*(q1 - q2)/(2*mass)/alpha - 1
err_edge_mass = H2*(q1 - q2)/(2*m_edge)/alpha - 1
assert abs(err_fermi_mass) < 1e-3 and err_edge_mass > 0.1


# ---- Dresselhaus coupling: areas of the anisotropic Fermi contours
def alpha_read(cubic):
    phi = np.linspace(0, 2*np.pi, 720, endpoint=False)
    kz2, dens = (np.pi/well)**2, []
    for s in (1, -1):
        k = np.full(phi.shape, k_mean)
        for _ in range(80):
            kx, ky = k*np.cos(phi), k*np.sin(phi)
            wx = alpha*ky + gamma*kx*(cubic*ky**2 - kz2)
            wy = -alpha*kx + gamma*ky*(kz2 - cubic*kx**2)
            k = np.sqrt(2*mass/H2*(e_fermi + s*np.hypot(wx, wy)))
        dens.append(np.mean(k**2)/(4*np.pi))
    return alpha_from_freq(dens[0]*FLUX, dens[1]*FLUX)


beta = gamma*(np.pi/well)**2
err_lin, err_cub = alpha_read(0)/alpha - 1, alpha_read(1)/alpha - 1
assert abs(err_lin - beta**2/(4*alpha**2)) < 1e-3

# ---- damping factors at 0.5 T, checked by quadrature
b_damp = 0.5
X = 2*np.pi**2*KB*temp/hw(b_damp)
thermal, dingle = X/np.sinh(X), np.exp(-np.pi/(mu_q*b_damp))
q_th = quad(lambda x: np.cos(X/np.pi*x)/(4*np.cosh(x/2)**2), -60, 60,
            limit=400)[0]
q_di = 2*quad(lambda e: width/np.pi/(e*e + width**2), 0, np.inf,
              weight="cos", wvar=2*np.pi/hw(b_damp))[0]
assert abs(q_th - thermal) < 1e-6 and abs(q_di - dingle) < 1e-5

# ---- error propagation, checked by random sampling
alpha_err = H2/(2*mass)*np.sqrt(np.pi/FLUX)*f_err*np.sqrt(1/f1 + 1/f2)
rng = np.random.default_rng(1)
sample = alpha_from_freq(f1 + f_err*rng.standard_normal(200000),
                         f2 + f_err*rng.standard_normal(200000))
assert abs(sample.std()/alpha_err - 1) < 0.02

print(f"input f1, f2: {f1:.1f}, {f2:.1f} T; mass {mass:.3f} m0")
print(f"rough g {g_factor:.0f}, gap {gap/1e3:.1f} eV, well {well:.0f} nm")
print(f"rough Dresselhaus gamma: {gamma:.0f} meV nm^3")
print(f"quantum mobility {mu_q*1e4:.0f} cm2/Vs, temperature {temp} K")
print(f"h/e = {FLUX:.2f} T nm^2; hbar^2/m0 = {H2:.3f} meV nm^2")
print(f"n1 = {n1*1e14:.4e} cm^-2")
print(f"n2 = {n2*1e14:.4e} cm^-2")
print(f"n1+n2 = {n_tot*1e14:.4e} cm^-2; n1-n2 = {dn*1e14:.3e} cm^-2")
print(f"k1 = {k1:.5f} nm^-1; k2 = {k2:.5f} nm^-1")
print(f"k1-k2 = {k1-k2:.5f} nm^-1")
print(f"alpha = {alpha:.3f} meV nm = {alpha*1e-12:.3e} eV m")
print(f"Fermi energy above crossing: {e_fermi:.2f} meV")
print(f"spin splitting 2 alpha k_mean: {2*alpha*k_mean:.2f} meV")
print(f"density at band crossing: {n_cross*1e14:.2e} cm^-2")
print(f"alpha, small-splitting form: {alpha_small:.3f} meV nm")
print(f"alpha, form with n - dn: {alpha_first:.3f} meV nm")
print(f"its relative error: {100*(alpha_first/alpha-1):.2f} %")
print(f"alpha if n_i = 2 e f_i/h (wrong): {alpha*np.sqrt(2):.2f} meV nm")
print(f"delta = {delta:.3f}; cyclotron energy at 1 T: {hw(1.0):.3f} meV")
for B in (0.5, 1.0, 2.0):
    print(f"apparent f1-f2 at {B} T: {df_apparent(B):.3f} T "
          f"({100*(df_apparent(B)/df-1):.1f} %)")
print(f"trace 0.3-1.0 T, peaks: {fa:.2f}, {fb:.2f} T")
print(f"alpha from trace: {alpha_trace:.2f} meV nm "
      f"({100*(alpha_trace/alpha-1):.1f} %)")
print(f"alpha from trace, delta=0: {alpha_trace0:.2f} meV nm")
for s_node, b0, bf, bt in nodes:
    print(f"node S={s_node}: without delta {b0:.3f} T, with {bf:.3f} T, "
          f"trace {bt:.3f} T")
print(f"two-band subband-bottom mass: {m_edge:.4f} m0")
print(f"alpha error, Fermi-level mass: {100*err_fermi_mass:.3f} %")
print(f"alpha error, subband-bottom mass: {100*err_edge_mass:.1f} %")
print(f"linear Dresselhaus beta: {beta:.2f} meV nm")
print(f"alpha error, linear Dresselhaus: {100*err_lin:.2f} %")
print(f"alpha error, linear+cubic: {100*err_cub:.2f} %")
print(f"thermal factor at {b_damp} T: {thermal:.3f}")
print(f"disorder factor at {b_damp} T: {dingle:.3f}")
print(f"alpha error for {f_err} T per frequency: {alpha_err:.2f} meV nm "
      f"({100*alpha_err/alpha:.1f} %)")
print("PASS")
```

It prints:

```
input f1, f2: 43.0, 40.0 T; mass 0.050 m0
rough g -4, gap 0.8 eV, well 10 nm
rough Dresselhaus gamma: 27 meV nm^3
quantum mobility 40000 cm2/Vs, temperature 1.6 K
h/e = 4135.67 T nm^2; hbar^2/m0 = 76.200 meV nm^2
n1 = 1.0397e+12 cm^-2
n2 = 9.6720e+11 cm^-2
n1+n2 = 2.0069e+12 cm^-2; n1-n2 = 7.254e+10 cm^-2
k1 = 0.36147 nm^-1; k2 = 0.34863 nm^-1
k1-k2 = 0.01284 nm^-1
alpha = 9.782 meV nm = 9.782e-12 eV m
Fermi energy above crossing: 96.02 meV
spin splitting 2 alpha k_mean: 6.95 meV
density at band crossing: 1.31e+09 cm^-2
alpha, small-splitting form: 9.780 meV nm
alpha, form with n - dn: 9.962 meV nm
its relative error: 1.84 %
alpha if n_i = 2 e f_i/h (wrong): 13.83 meV nm
delta = 0.550; cyclotron energy at 1 T: 2.315 meV
apparent f1-f2 at 0.5 T: 2.951 T (-1.6 %)
apparent f1-f2 at 1.0 T: 2.817 T (-6.1 %)
apparent f1-f2 at 2.0 T: 2.419 T (-19.4 %)
trace 0.3-1.0 T, peaks: 42.97, 40.03 T
alpha from trace: 9.60 meV nm (-1.9 %)
alpha from trace, delta=0: 9.78 meV nm
node S=3.5: without delta 0.857 T, with 0.903 T, trace 0.902 T
node S=4.5: without delta 0.667 T, with 0.688 T, trace 0.687 T
two-band subband-bottom mass: 0.0394 m0
alpha error, Fermi-level mass: 0.012 %
alpha error, subband-bottom mass: 26.9 %
linear Dresselhaus beta: 2.66 meV nm
alpha error, linear Dresselhaus: 1.86 %
alpha error, linear+cubic: 1.83 %
thermal factor at 0.5 T: 0.452
disorder factor at 0.5 T: 0.208
alpha error for 0.05 T per frequency: 0.23 meV nm (2.4 %)
PASS
```
